**Quasi-steady silicide growth tested against the exact Stefan solution**

For metal diffusing with constant diffusivity through a growing silicide, the quasi-steady constant 2DS exceeds the exact K = s²/t by a fraction ε = S/3 − 2S²/45 + …. Here s is the layer thickness, D the chemical diffusivity of the metal, and S the difference in metal density across the layer divided by the density at the silicon front. Lengths, densities and D all refer to a coordinate fixed to the silicon, in which equal lengths hold equal amounts of silicon. The program integrates the moving-boundary problem in time and asserts that its growth constant, first-moment balance and boundary fluxes agree with the similarity solution at S = 0.05 and S = 1. High-precision roots test the small-S coefficients, and a scan from S = 0.001 to 50 tests 0 < ε < S/3. Further assertions cover a composition-dependent diffusivity and a reaction barrier at the front. For S = 0.05 and D = 100 nm²/s, the output gives K = 9.837 nm²/s against 10.000 nm²/s, an overestimate of 1.656 %. It also shows that a temperature error of 0.31 K would change K by the same fraction, for an activation energy of 1.5 eV at 573 K.

## Program and output

```python
"""Quasi-steady silicide growth against the exact one-phase Stefan solution.

Result under test: for metal diffusing with constant D through a growing
silicide layer,
s^2 = K t with K = 2 D q and S = sqrt(pi q/2) exp(q/2) erf(sqrt(q/2)).
The quasi-steady value 2 D S is too large by the fraction
eps = S/3 - 2 S^2/45 + ..., with 0 < eps < S/3 for all S > 0.

s   layer thickness (nm)           D   chemical diffusivity of the metal (nm^2/s)
S   (c0 - cs)/cs, c0 and cs being the metal densities at the metal side
    and at the silicon front       u   (c - cs)/(c0 - cs)
xi  x/s                            L   D / (front reaction velocity) (nm)
Lengths, densities and D refer to a coordinate fixed to the silicon, in which
equal lengths hold equal amounts of silicon.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def exact_q(S):
    """Exact K/(2D) from the similarity solution."""
    lam = brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z * z) * erf(z) - S,
                 1e-8, 5.0, xtol=1e-15)
    return 2 * lam**2


def overestimate(S):
    return S / exact_q(S) - 1


def simulate(S, D, s_start, t_end, L=0.0, b=0.0, n=100):
    """Moving-boundary diffusion on xi = x/s, started from a linear profile.

    Local diffusivity is D*(1 + b*(u - 1/2)); its mean over u is D.
    Returns s^2 at half time and at the end, and the final profile.
    """
    h = 1.0 / n
    xi = np.linspace(0, 1, n + 1)

    def full_profile(inner, w):
        # front value from: flux = c(s) s' and s' = S (D/L) u(s)
        m = L / (2 * h * np.sqrt(w))
        pull = 4 * inner[-1] - inner[-2]
        a = 1 + 3 * m
        front = 2 * m * pull / (a + np.sqrt(a * a + 4 * S * m * pull))
        return np.concatenate(([1.0], inner, [front]))

    def rhs(t, y):
        w = y[-1]
        u = full_profile(y[:-1], w)
        theta = u + b * (u * u - u) / 2      # integrated diffusivity / D
        g = -(3 * theta[-1] - 4 * theta[-2] + theta[-3]) / (2 * h)
        p = S * g / (1 + S * u[-1])          # s s' / D
        curvature = (theta[2:] - 2 * theta[1:-1] + theta[:-2]) / h**2
        slope = (u[2:] - u[:-2]) / (2 * h)
        du = D / w * (curvature + xi[1:-1] * p * slope)
        return np.append(du, 2 * D * p)

    y0 = np.append(1 - xi[1:-1], s_start**2)
    sol = solve_ivp(rhs, (0, t_end), y0, method="BDF", rtol=1e-8, atol=1e-9,
                    t_eval=[t_end / 2, t_end])
    assert sol.success
    w_half, w_end = sol.y[-1]
    return w_half, w_end, xi, full_profile(sol.y[:-1, -1], w_end)


# ---------------- inputs of the worked example (round model values) --------
ratio_metal_side, ratio_front = 2.10, 2.00   # metal atoms per silicon atom
D = 100.0                # nm^2/s
T = 573.0                # K
t_end = 600.0            # s
E_act = 1.5              # eV
s_start = 2.0            # nm, thin layer present before the anneal
L_react = 1.0            # nm
b_twofold = 2.0 / 3.0    # D changes twofold across the layer
film = 60.0              # nm of metal deposited
density_ratio = 6.0 / 9.0  # metal density in silicide / in pure metal
S = (ratio_metal_side - ratio_front) / ratio_front

q = exact_q(S)
K_exact, K_qs = 2 * D * q, 2 * D * S
K_mean = K_qs / (1 + S / 2)
eps = K_qs / K_exact - 1

# ---------------- simulation against the similarity solution ---------------
records = {}
for S_test, tol in ((S, 2e-5), (1.0, 1e-4)):
    w_half, w_end, xi, u = simulate(S_test, D, s_start, t_end)
    K_sim = (w_end - w_half) / (t_end / 2)
    q_test = exact_q(S_test)
    assert abs(K_sim / (2 * D * q_test) - 1) < tol
    # first-moment identity, integrated over the whole run
    moment = simpson(xi * u, x=xi)
    gain = (w_end * (0.5 + S_test * moment)
            - s_start**2 * (0.5 + S_test / 6))
    assert abs(gain / (S_test * D * t_end) - 1) < tol
    # the overestimate is twice S times the first moment of the profile
    assert abs(2 * S_test * moment - (2 * D * S_test / K_sim - 1)) < 2 * tol
    # convex profile, below the straight line
    assert np.all(u[1:-1] < 1 - xi[1:-1])
    h = xi[1]
    flux_in = (3 * u[0] - 4 * u[1] + u[2]) / (2 * h)
    flux_front = -(3 * u[-1] - 4 * u[-2] + u[-3]) / (2 * h)
    assert abs(flux_in / flux_front / np.exp(q_test / 2) - 1) < 2 * tol
    # metal entering equals growth of the total metal content
    mean_u = simpson(u, x=xi)
    content_rate = K_sim / 2 * (1 + S_test * mean_u)
    assert abs(content_rate / (S_test * D * flux_in) - 1) < 2 * tol
    records[S_test] = (K_sim, moment, flux_in, flux_front, mean_u, w_end)
K_sim, moment, flux_in, flux_front, mean_u, w_plain = records[S]
assert abs(flux_in - (1 + S / 6)) < 0.2 * S**2
assert abs(flux_front - (1 - S / 3)) < 0.2 * S**2

# ---------------- small-S coefficients from high-precision roots -----------
mp.mp.dps = 40
S_small = mp.mpf("1e-6")
q_small = mp.findroot(
    lambda v: mp.sqrt(mp.pi * v / 2) * mp.exp(v / 2) * mp.erf(mp.sqrt(v / 2))
    - S_small, (S_small * mp.mpf("0.9"), S_small))
eps_small = S_small / q_small - 1
coef1 = float(eps_small / S_small)
coef2 = float((eps_small - S_small / 3) / S_small**2)
coef_mean = float((1 - S_small / (1 + S_small / 2) / q_small) / S_small)
assert abs(coef1 - 1 / 3) < 1e-6
assert abs(coef2 + 2 / 45) < 1e-5
assert abs(coef_mean - 1 / 6) < 1e-6

# double-factorial series against the closed form, at a large argument
v = 1.3
series, term = 0.0, v
for j in range(40):
    series += term
    term *= v / (2 * j + 3)
closed = np.sqrt(np.pi * v / 2) * np.exp(v / 2) * erf(np.sqrt(v / 2))
assert abs(series / closed - 1) < 1e-12

# bounds over a wide range of S
for S_scan in np.geomspace(1e-3, 50, 60):
    assert 0 < overestimate(S_scan) < S_scan / 3
S_ten = brentq(lambda z: overestimate(z) - 0.9 * z / 3, 0.1, 5.0)

# ---------------- neglected effects ----------------------------------------
# diffusivity changing twofold, same mean
w_half, w_end, xi_b, u_b = simulate(S, D, s_start, t_end, b=b_twofold)
eps_b = K_qs / ((w_end - w_half) / (t_end / 2)) - 1


def steady_u(x):
    lin = 1 - b_twofold / 2
    return (-lin + np.sqrt(lin**2 + 2 * b_twofold * (1 - x))) / b_twofold


coef_b = 2 * quad(lambda x: x * steady_u(x), 0, 1)[0]
assert abs(eps_b - S * coef_b) < 0.15 * S**2

# reaction barrier at the front
w_react = simulate(S, D, s_start, t_end, L=L_react)[1]
target = K_exact * t_end + s_start**2 + 2 * L_react * s_start
s_linpar = -L_react + np.sqrt(L_react**2 + target)
# neglected terms are of relative order S*L/s, below 1e-3 here
assert abs(s_linpar**2 / w_react - 1) < 1e-3
react_loss = 1 - w_react / w_plain

# temperature
kB_eV = k_boltzmann / e_charge
per_kelvin = np.exp(E_act / kB_eV * (1 / T - 1 / (T + 1))) - 1
dT_equal = 1 / (1 / T - kB_eV * np.log(1 + eps) / E_act) - T

# thickness, starting layer, swelling, silicon motion, metal supply
s_exact, s_qs = np.sqrt(K_exact * t_end), np.sqrt(K_qs * t_end)
start_effect = s_start**2 / (K_exact * t_end)
swelling = (ratio_metal_side - ratio_front) / (1 + ratio_front) * mean_u
si_flux_equal = eps / ratio_front
consumed = s_exact * (1 + S * mean_u) * density_ratio
t_exhaust = t_end * (film / consumed)**2
assert consumed < film

# ---------------- printed numbers ------------------------------------------
print("INPUTS (round model values)")
print(f"metal/silicon ratio, metal side and front: "
      f"{ratio_metal_side:.2f}, {ratio_front:.2f}")
print(f"metal content, metal side and front: "
      f"{100*ratio_metal_side/(1+ratio_metal_side):.2f}, "
      f"{100*ratio_front/(1+ratio_front):.2f} at.%")
print(f"D = {D:.0f} nm^2/s, T = {T:.0f} K, time = {t_end:.0f} s")
print(f"activation energy = {E_act:.1f} eV")
print(f"Stefan number S = {S:.4f}")
print("GROWTH CONSTANTS K = s^2/t")
print(f"q = K/(2D) = {q:.6f}, lambda = {np.sqrt(q/2):.6f}")
print(f"K exact = {K_exact:.4f} nm^2/s = {K_exact*1e-14:.4e} cm^2/s")
print(f"K simulated = {K_sim:.4f} nm^2/s")
print(f"K quasi-steady = {K_qs:.4f} nm^2/s = {K_qs*1e-14:.4e} cm^2/s")
print(f"K from total balance, linear profile = {K_mean:.4f} nm^2/s")
print(f"overestimate eps = {100*eps:.4f} %")
print(f"S/3 = {100*S/3:.4f} %, S/3 - 2S^2/45 = "
      f"{100*(S/3-2*S**2/45):.4f} %")
print(f"underestimate by total balance = {100*(1-K_mean/K_exact):.4f} %, "
      f"S/6 = {100*S/6:.4f} %")
print(f"2 S times simulated first moment = {100*2*S*moment:.4f} %")
print(f"simulated flux at entry, front (linear = 1): "
      f"{flux_in:.5f}, {flux_front:.5f}")
print(f"thickness exact, quasi-steady = {s_exact:.3f}, {s_qs:.3f} nm")
print(f"thickness difference = {s_qs-s_exact:.3f} nm")
print(f"D inferred from exact K by quasi-steady law = "
      f"{K_exact/(2*S):.3f} nm^2/s")
print("SMALL-S COEFFICIENTS (numerical limits)")
print(f"eps: {coef1:.6f} S, {coef2:.6f} S^2; total balance: "
      f"{coef_mean:.6f} S")
print("LARGER S: S, q, eps (%), S/3 (%), total-balance error (%)")
for S_row in (0.01, 0.05, 0.2, 0.5, 1.0, 2.0):
    q_row = exact_q(S_row)
    print(f"{S_row:.2f}  {q_row:.5f}  {100*(S_row/q_row-1):.3f}  "
          f"{100*S_row/3:.3f}  {100*(S_row/(1+S_row/2)/q_row-1):.3f}")
print(f"eps falls 10 % below S/3 at S = {S_ten:.3f}")
print("NEGLECTED EFFECTS")
print(f"K change for +1 K = {100*per_kelvin:.2f} %")
print(f"temperature error equal to eps = {dT_equal:.3f} K")
print(f"front barrier L = {L_react:.1f} nm: s^2 lower by "
      f"{100*react_loss:.2f} % (simulated)")
print(f"linear-parabolic law, simulation with barrier: s = "
      f"{s_linpar:.3f}, {np.sqrt(w_react):.3f} nm")
print(f"D twofold larger at metal side, same mean: eps = "
      f"{100*eps_b:.3f} %, coefficient = {coef_b:.4f}")
print(f"starting layer {s_start:.1f} nm: s^2 higher by about "
      f"{100*start_effect:.3f} %")
print(f"swelling (equal atomic volumes, D fixed in silicon frame): thickness {100*swelling:.2f} %, "
      f"K {100*((1+swelling)**2-1):.2f} %")
print(f"silicon/metal flux ratio equal to eps = {100*si_flux_equal:.2f} %")
print(f"metal density in silicide / pure metal = {density_ratio:.3f}")
print(f"metal consumed = {consumed:.1f} nm of {film:.0f} nm film")
print(f"film exhausted at {t_exhaust:.0f} s")
print("all tests passed")
```

Running it gives:

```
INPUTS (round model values)
metal/silicon ratio, metal side and front: 2.10, 2.00
metal content, metal side and front: 67.74, 66.67 at.%
D = 100 nm^2/s, T = 573 K, time = 600 s
activation energy = 1.5 eV
Stefan number S = 0.0500
GROWTH CONSTANTS K = s^2/t
q = K/(2D) = 0.049186, lambda = 0.156821
K exact = 9.8371 nm^2/s = 9.8371e-14 cm^2/s
K simulated = 9.8371 nm^2/s
K quasi-steady = 10.0000 nm^2/s = 1.0000e-13 cm^2/s
K from total balance, linear profile = 9.7561 nm^2/s
overestimate eps = 1.6558 %
S/3 = 1.6667 %, S/3 - 2S^2/45 = 1.6556 %
underestimate by total balance = 0.8236 %, S/6 = 0.8333 %
2 S times simulated first moment = 1.6558 %
simulated flux at entry, front (linear = 1): 1.00821, 0.98371
thickness exact, quasi-steady = 76.826, 77.460 nm
thickness difference = 0.633 nm
D inferred from exact K by quasi-steady law = 98.371 nm^2/s
SMALL-S COEFFICIENTS (numerical limits)
eps: 0.333333 S, -0.044444 S^2; total balance: 0.166667 S
LARGER S: S, q, eps (%), S/3 (%), total-balance error (%)
0.01  0.00997  0.333  0.333  -0.166
0.05  0.04919  1.656  1.667  -0.824
0.20  0.18779  6.501  6.667  -3.181
0.50  0.43205  15.727  16.667  -7.419
1.00  0.76896  30.047  33.333  -13.302
2.00  1.28193  56.015  66.667  -21.992
eps falls 10 % below S/3 at S = 1.019
NEGLECTED EFFECTS
K change for +1 K = 5.43 %
temperature error equal to eps = 0.310 K
front barrier L = 1.0 nm: s^2 lower by 2.50 % (simulated)
linear-parabolic law, simulation with barrier: s = 75.885, 75.885 nm
D twofold larger at metal side, same mean: eps = 1.950 %, coefficient = 0.3926
starting layer 2.0 nm: s^2 higher by about 0.068 %
swelling (equal atomic volumes, D fixed in silicon frame): thickness 1.66 %, K 3.35 %
silicon/metal flux ratio equal to eps = 0.83 %
metal density in silicide / pure metal = 0.667
metal consumed = 52.5 nm of 60 nm film
film exhausted at 784 s
all tests passed
```
